# Elastic repulsion between parallel surface steps modelled as force dipoles: test program

```python
# Result under test: two parallel surface steps, each an in-plane force dipole p
# on an isotropic elastic half-space z < 0, have interaction energy per length
#     W(d) = A p^2 / d^2,   A = 2 (1 - nu^2) / (pi E)   (positive: repulsion).
# E: Young modulus, nu: Poisson ratio, d: step spacing, p = F a, where +F and -F
# are line forces (force per length) a distance a apart. Forces are held fixed.
# x: across the steps, y: along them, z: outward normal.
# Consistent units: nm, nN, GPa = nN/nm^2; energy per length in nN = 1e-9 J/m.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import schur, eigvalsh

delta = np.eye(3)


def cubic_stiffness(c11, c12, c44, axes):
    """Stiffness tensor; rows of axes are x, y, z in the crystal frame."""
    tensor = c12 * np.einsum('ij,kl->ijkl', delta, delta)
    tensor += c44 * (np.einsum('ik,jl->ijkl', delta, delta)
                     + np.einsum('il,jk->ijkl', delta, delta))
    tensor += (c11 - c12 - 2 * c44) * np.einsum(
        'an,bn,cn,dn->abcd', axes, axes, axes, axes)
    return tensor


def isotropic_stiffness(young, nu):
    lame = young * nu / ((1 + nu) * (1 - 2 * nu))
    shear = young / (2 * (1 + nu))
    return cubic_stiffness(lame + 2 * shear, lame, shear, delta)


def surface_response(stiffness, k):
    """3x3 matrix giving surface displacement from surface traction exp(ikx).

    The elastic equations are a first-order system in z for displacement and
    traction; only solutions that decay towards z = -infinity are kept."""
    scale = np.abs(stiffness).max()
    c = stiffness / scale
    q, r, t = c[:, 0, :, 0], c[:, 0, :, 2], c[:, 2, :, 2]
    t_inv = np.linalg.inv(t)
    system = np.block([
        [-1j * k * t_inv @ r.T, t_inv.astype(complex)],
        [k**2 * (q - r @ t_inv @ r.T), -1j * k * r @ t_inv]])
    _, vectors, count = schur(system, output='complex', sort='rhp')
    assert count == 3
    return vectors[:3, :3] @ np.linalg.inv(vectors[3:, :3]) / scale


# Surface response against the closed form, for several materials and k.
for nu_test in (0.07, 0.25, 0.4):
    cross = []
    for k in (1.0, -1.0, 3.0, -0.4):
        s = surface_response(isotropic_stiffness(1.0, nu_test), k)
        closed = 2 * (1 - nu_test**2) / abs(k)
        assert abs(s[0, 0] / closed - 1) < 1e-6
        assert abs(s[2, 2] / closed - 1) < 1e-6   # vertical forces respond alike
        cross.append(s[0, 2] * k)
    # Cross response is i*constant/k: no interaction at finite separation.
    assert np.allclose(cross, cross[0], atol=1e-6)
    assert abs(np.real(cross[0])) < 1e-6

# Stored energy by volume integration of the stress field of one harmonic load.
x, z = sp.symbols('x z', real=True)
k_load, nu_load = 1.3, 0.25
k_sym = sp.Rational(13, 10)
airy = z * sp.exp(k_sym * z) * sp.cos(k_sym * x)
biharmonic = (sp.diff(airy, x, 4) + 2 * sp.diff(airy, x, 2, z, 2)
              + sp.diff(airy, z, 4))
assert sp.simplify(biharmonic) == 0
sxx, szz, sxz = sp.diff(airy, z, 2), sp.diff(airy, x, 2), -sp.diff(airy, x, z)
density = sp.lambdify((z, x), (1 + nu_load) / 2 * (
    (1 - nu_load) * (sxx**2 + szz**2) - 2 * nu_load * sxx * szz + 2 * sxz**2),
    'numpy')
stored = dblquad(density, 0, 2 * np.pi / k_load, -20 / k_load, 0)[0]
traction = float(sxz.subs({z: 0, x: sp.pi / (2 * k_sym)}))
response = surface_response(isotropic_stiffness(1.0, nu_load), k_load)[0, 0].real
half_work = 0.5 * traction**2 * response * np.pi / k_load
assert abs(stored / half_work - 1) < 1e-6

# Mode sums in a long periodic cell with narrow Gaussian line forces.
cell, smear = 2000.0, 0.01
modes = 2 * np.pi / cell * np.arange(1, int(6 / smear * cell / (2 * np.pi)))


def force_pair(center, width, force):
    return force * np.exp(-0.5 * (smear * modes)**2) * (
        np.exp(-1j * modes * (center + width / 2))
        - np.exp(-1j * modes * (center - width / 2)))


def mode_sum_interaction(stiffness, distance, width, force):
    """Total energy of both pairs minus the energies of each pair alone."""
    s = surface_response(stiffness, 1.0)[0, 0].real / modes
    one, two = force_pair(0, width, force), force_pair(distance, width, force)

    def total(load):
        return -np.sum(s * np.abs(load)**2) / cell
    return total(one + two) - total(one) - total(two)


# Finite force pairs: logarithmic law, including wide cores.
# Tolerance covers the smearing of the forces and the periodic images.
prefactor_test = 2 * (1 - 0.25**2) / np.pi
for distance in (1.0, 2.0, 5.0):
    numeric = mode_sum_interaction(isotropic_stiffness(1.0, 0.25),
                                   distance, 0.5, 1.0)
    closed = -prefactor_test * np.log(1 - 0.25 / distance**2)
    assert numeric > 0 and abs(numeric / closed - 1) < 2e-3

# Worked example: rough elastic constants of diamond, round model parameters.
c11, c12, c44 = 1100.0, 120.0, 580.0      # GPa
bulk = (c11 + 2 * c12) / 3
shear = (c11 - c12 + 3 * c44) / 5
young = 9 * bulk * shear / (3 * bulk + shear)
nu = (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))
p = 1.0                                   # nN
core = 0.25                               # nm
d = 5.0                                   # nm
height = 0.21                             # nm
surface_stress = 2.0                      # N/m = nN/nm
temperature = 1100.0                      # K
stiffness_step = 5.0                      # eV/nm
electric_dipole = 0.01                    # e nm per nm of step
to_mev_nm = 1e-15 / const.e               # nN -> meV/nm
prefactor = 2 * (1 - nu**2) / (np.pi * young)


def dipole_energy(distance):
    return prefactor * p**2 / distance**2


# Dipole law for the example, with a narrow core, at every printed spacing.
spacings = (3.0, 5.0, 10.0, 20.0)
diamond_iso = isotropic_stiffness(young, nu)
for distance in spacings:
    numeric = mode_sum_interaction(diamond_iso, distance, 0.05, p / 0.05)
    assert abs(numeric / dipole_energy(distance) - 1) < 2e-3
numeric_d = mode_sum_interaction(diamond_iso, d, 0.05, p / 0.05)

# Repulsive force by finite difference of the mode-sum energy.
force_numeric = -(mode_sum_interaction(diamond_iso, d + 0.05, 0.05, p / 0.05)
                  - mode_sum_interaction(diamond_iso, d - 0.05, 0.05, p / 0.05)
                  ) / 0.1
force = 2 * prefactor * p**2 / d**3
assert abs(force_numeric / force - 1) < 3e-3

# Surface strain that one outward dipole makes at its neighbour.
s_iso = surface_response(diamond_iso, 1.0)[0, 0].real / modes
load = force_pair(0, 0.05, p / 0.05)


def displacement(position):
    return 2 / cell * np.sum(s_iso * load * np.exp(1j * modes * position)).real


strain_numeric = (displacement(d + 0.05) - displacement(d - 0.05)) / 0.1
strain = -prefactor * p / d**2
assert abs(strain_numeric / strain - 1) < 3e-3

# Neglected: cubic anisotropy, (111) surface with steps along [1 -1 0].
# The value is for the in-plane term W alone. Cubic anisotropy also couples the
# in-plane dipoles to the moment tau h below. With the surface stress acting as
# horizontal forces at two heights, this term is about 5 % of W in size; it is
# not computed here.
axes_111 = np.array([[1, 1, -2] / np.sqrt(6), [1, -1, 0] / np.sqrt(2),
                     [1, 1, 1] / np.sqrt(3)])
assert np.allclose(axes_111 @ axes_111.T, delta)
diamond_cubic = cubic_stiffness(c11, c12, c44, axes_111)
prefactor_cubic = surface_response(diamond_cubic, 1.0)[0, 0].real / np.pi
anisotropy_change = prefactor_cubic / prefactor - 1

# Neglected: finite core width and vertical dipoles.
core_change = -np.log(1 - core**2 / d**2) * d**2 / core**2 - 1
vertical_dipole = surface_stress * height
vertical_ratio = (vertical_dipole / p)**2

# Neglected: wandering of a step between straight neighbours at -d and +d.
# The value is for confinement alone, without the repulsion, and does not add to
# the elastic energy: with both acting, the free energy of the example step lies
# about 81 % above its straight-step elastic energy.
# Transfer matrix with Gaussian hops, in units of d; hop is small against 1.
hop, grid_step = 0.005, 0.0025
grid = np.arange(-1 + grid_step, 1 - grid_step / 2, grid_step)
transfer = grid_step / (np.sqrt(2 * np.pi) * hop) * np.exp(
    -(grid[:, None] - grid[None, :])**2 / (2 * hop**2))
largest = eigvalsh(transfer, subset_by_index=[len(grid) - 1, len(grid) - 1])[0]
confinement_numeric = -np.log(largest) / hop**2
confinement = np.pi**2 / 8
assert abs(confinement_numeric / confinement - 1) < 0.01  # finite hop and grid
kt = const.k * temperature / const.e      # eV
wandering = 1e3 * confinement * kt**2 / (stiffness_step * d**2)   # meV/nm
two_neighbours = 2 * dipole_energy(d) * to_mev_nm

# Neglected: vertical electric dipoles, from four line charges in vacuum.
# The crystal's polarization can raise or lower this, depending on their position.
arm = 0.1                                 # nm
line_charge = electric_dipole / arm       # e/nm
coulomb = const.e / (2 * np.pi * const.epsilon_0) * 1e9           # eV nm
electric = 1e3 * coulomb * line_charge**2 * np.log1p(arm**2 / d**2)

print(f"C11, C12, C44 (rough, diamond): {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Voigt bulk modulus: {bulk:.1f} GPa")
print(f"Voigt shear modulus: {shear:.1f} GPa")
print(f"Young modulus E: {young:.1f} GPa")
print(f"Poisson ratio nu: {nu:.4f}")
print(f"force dipole p: {p:.2f} nN")
print(f"step spacing d: {d:.1f} nm")
print(f"step height h: {height:.2f} nm")
print(f"miscut angle: {np.degrees(np.arctan(height / d)):.2f} degrees")
print(f"prefactor A: {prefactor:.4e} 1/GPa")
print(f"A p^2: {prefactor * p**2 * to_mev_nm:.3f} meV nm")
for distance in spacings:
    print(f"W at d = {distance:.0f} nm: "
          f"{dipole_energy(distance) * to_mev_nm:.5f} meV/nm")
print(f"W at d = {d:.0f} nm, mode sum: {numeric_d * to_mev_nm:.5f} meV/nm")
print(f"W at d = {d:.0f} nm, converted: {dipole_energy(d) * 1e-9:.3e} J/m")
print(f"repulsive force per length: {force * to_mev_nm:.5f} meV/nm^2")
print(f"strain at neighbour, formula: {strain:.3e}")
print(f"strain at neighbour, mode sum: {strain_numeric:.3e}")
print(f"Zener anisotropy ratio: {2 * c44 / (c11 - c12):.3f}")
print(f"change of W by cubic anisotropy: {100 * anisotropy_change:.2f} %")
print(f"core width a: {core:.2f} nm")
print(f"change of W by core width: {100 * core_change:.3f} %")
print(f"surface stress tau: {surface_stress:.1f} N/m")
print(f"vertical dipole tau h: {vertical_dipole:.2f} nN")
print(f"vertical-dipole energy / W: {100 * vertical_ratio:.1f} %")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kB T: {kt:.4f} eV")
print(f"step stiffness: {stiffness_step:.1f} eV/nm")
print(f"confinement coefficient, formula: {confinement:.4f}")
print(f"confinement coefficient, transfer matrix: {confinement_numeric:.4f}")
print(f"wandering free energy without repulsion: {wandering:.4f} meV/nm")
print(f"elastic energy with two neighbours: {two_neighbours:.4f} meV/nm")
print(f"wandering without repulsion / elastic (not additive): {wandering / two_neighbours:.3f}")
print(f"electric dipole per length: {electric_dipole:.3f} e")
print(f"electric repulsion in vacuum: {electric:.5f} meV/nm")
print(f"electric / elastic, one pair: "
      f"{100 * electric / (dipole_energy(d) * to_mev_nm):.1f} %")
print("success")
```

Printed output:

```
C11, C12, C44 (rough, diamond): 1100, 120, 580 GPa
Voigt bulk modulus: 446.7 GPa
Voigt shear modulus: 544.0 GPa
Young modulus E: 1160.8 GPa
Poisson ratio nu: 0.0669
force dipole p: 1.00 nN
step spacing d: 5.0 nm
step height h: 0.21 nm
miscut angle: 2.41 degrees
prefactor A: 5.4600e-04 1/GPa
A p^2: 3.408 meV nm
W at d = 3 nm: 0.37865 meV/nm
W at d = 5 nm: 0.13631 meV/nm
W at d = 10 nm: 0.03408 meV/nm
W at d = 20 nm: 0.00852 meV/nm
W at d = 5 nm, mode sum: 0.13633 meV/nm
W at d = 5 nm, converted: 2.184e-14 J/m
repulsive force per length: 0.05453 meV/nm^2
strain at neighbour, formula: -2.184e-05
strain at neighbour, mode sum: -2.184e-05
Zener anisotropy ratio: 1.184
change of W by cubic anisotropy: 0.33 %
core width a: 0.25 nm
change of W by core width: 0.125 %
surface stress tau: 2.0 N/m
vertical dipole tau h: 0.42 nN
vertical-dipole energy / W: 17.6 %
temperature: 1100 K
thermal energy kB T: 0.0948 eV
step stiffness: 5.0 eV/nm
confinement coefficient, formula: 1.2337
confinement coefficient, transfer matrix: 1.2293
wandering free energy without repulsion: 0.0887 meV/nm
elastic energy with two neighbours: 0.2726 meV/nm
wandering without repulsion / elastic (not additive): 0.325
electric dipole per length: 0.010 e
electric repulsion in vacuum: 0.01152 meV/nm
electric / elastic, one pair: 8.4 %
success
```
